# Peaked, sloped, bifurcating and single-path conical intersections from two derivations: a program that tests the result

```python
"""Classification of a two-state conical intersection, linear model.

H(R) = (s.R) 1 + [[g.R, h.R], [h.R, -g.R]] in the branching plane.
s: mean gradient, g: half gradient difference, h: coupling gradient.
G = g g^T + h h^T has eigenvalues l1 >= l2.
pitch = sqrt((l1+l2)/2), asym = (l1-l2)/(l1+l2), tilt = |s|/pitch,
heading = angle between s and the steep axis, folded into 0..90 degrees.
Result under test:
  P = tilt^2 (1 - asym cos 2 heading)/(1 - asym^2);  P < 1 peaked, P > 1 sloped
  B = (tilt^2/(4 asym^2))^(1/3) * [((1+asym) cos^2 heading)^(1/3)
                                 + ((1-asym) sin^2 heading)^(1/3)]
  B < 1: two stable descent rays on the lower cone, B > 1: one.
"""
import numpy as np
import mpmath as mp
from scipy.integrate import solve_ivp
from scipy.optimize import brentq

TWO_PI = 2 * np.pi
N_ANGLES = 3600
ANGLES = (np.arange(N_ANGLES) + 0.5) * TWO_PI / N_ANGLES


def lower_profile(s, g, h, angles=ANGLES):
    """Lower eigenvalue on the unit circle, by diagonalization."""
    u = np.stack([np.cos(angles), np.sin(angles)], axis=1)
    ham = np.empty((len(angles), 2, 2))
    ham[:, 0, 0] = u @ (s + g)
    ham[:, 1, 1] = u @ (s - g)
    ham[:, 0, 1] = ham[:, 1, 0] = u @ h
    return np.linalg.eigvalsh(ham)[:, 0]


def minima_mask(energy):
    return (energy < np.roll(energy, 1)) & (energy <= np.roll(energy, -1))


def cone_parameters(s, g, h):
    values, vectors = np.linalg.eigh(np.outer(g, g) + np.outer(h, h))
    pitch = np.sqrt(values.sum() / 2)
    asym = (values[1] - values[0]) / values.sum()
    heading = np.arctan2(abs(s @ vectors[:, 0]), abs(s @ vectors[:, 1]))
    return pitch, asym, np.linalg.norm(s) / pitch, heading


def p_value(asym, tilt, heading):
    return tilt**2 * (1 - asym * np.cos(2 * heading)) / (1 - asym**2)


def b_value(asym, tilt, heading):
    return np.cbrt(tilt**2 / (4 * asym**2)) * (
        np.cbrt((1 + asym) * np.cos(heading)**2)
        + np.cbrt((1 - asym) * np.sin(heading)**2))


def uphill_arc(asym, tilt, heading):
    """Angular width of the uphill sector of the lower cone, radians."""
    t = tilt * np.array([np.cos(heading), np.sin(heading)])
    low, high = np.linalg.eigvalsh(np.diag([1 + asym, 1 - asym]) - np.outer(t, t))
    return 2 * np.arctan(np.sqrt(max(0.0, -low / high)))


def standard_cone(asym, tilt, heading):
    """Vectors s, g, h of a cone with unit pitch and steep axis along x."""
    return (tilt * np.array([np.cos(heading), np.sin(heading)]),
            np.array([np.sqrt(1 + asym), 0.0]), np.array([0.0, np.sqrt(1 - asym)]))


# --- random cones: formulas against diagonalization on a circle
rng = np.random.default_rng(7)
class_counts = {(a, b): 0 for a in (True, False) for b in (True, False)}
for _ in range(700):
    g, h = rng.normal(size=(2, 2))
    s = rng.normal(size=2) * rng.uniform(0.1, 1.5)
    pitch, asym, tilt, heading = cone_parameters(s, g, h)
    P, B = p_value(asym, tilt, heading), b_value(asym, tilt, heading)
    if asym > 0.97 or abs(P - 1) < 0.02 or abs(B - 1) < 0.02:
        continue  # too close to a boundary for the angular grid
    energy = lower_profile(s, g, h)
    minima = minima_mask(energy)
    assert (energy.max() < 0) == (P < 1)
    assert minima.sum() == (2 if B < 1 else 1)
    assert energy[minima].max() < 0
    measured_arc = np.mean(energy > 0) * TWO_PI
    assert abs(measured_arc - uphill_arc(asym, tilt, heading)) < 2.5 * TWO_PI / N_ANGLES
    # P does not depend on the choice of linear coordinates
    stretch = np.diag(rng.uniform(0.5, 2.0, 2)) + np.array([[0, 0.2], [0, 0]])
    P_new = p_value(*cone_parameters(stretch @ s, stretch @ g, stretch @ h)[1:])
    assert abs(P_new / P - 1) < 1e-8
    class_counts[(bool(P < 1), bool(B < 1))] += 1
assert min(class_counts.values()) >= 10

# --- energy formula in terms of pitch, asymmetry, tilt and heading
for asym, tilt, heading in [(0.3, 0.8, 0.4), (0.8, 1.7, 1.2)]:
    formula = tilt * np.cos(ANGLES - heading) - np.sqrt(1 + asym * np.cos(2 * ANGLES))
    assert np.allclose(formula, lower_profile(*standard_cone(asym, tilt, heading)), atol=1e-12)

# --- boundary curve, curvature identity and behaviour on the boundary
mp.mp.dps = 40
for asym_text, angle_text in [("0.2", "0.5"), ("0.6", "1.1"), ("0.85", "2.3")]:
    d, t0 = mp.mpf(asym_text), mp.mpf(angle_text)

    def width(t):
        return mp.sqrt(1 + d * mp.cos(2 * t))

    w0 = width(t0)
    tx = 2 * d * (1 + d) * mp.cos(t0)**3 / w0**3
    ty = -2 * d * (1 - d) * mp.sin(t0)**3 / w0**3

    def profile(t):
        return tx * mp.cos(t) + ty * mp.sin(t) - width(t)

    assert abs(mp.diff(profile, t0, 1)) < 1e-10
    assert abs(mp.diff(profile, t0, 2)) < 1e-10
    third = 3 * (1 - d**2) * mp.diff(width, t0) / w0**4
    assert abs(mp.diff(profile, t0, 3) - third) < 1e-8 and abs(third) > 1e-3
    assert abs(w0 + mp.diff(width, t0, 2) - (1 - d**2) / w0**3) < 1e-10
    on_curve = b_value(float(d), float(mp.hypot(tx, ty)), float(mp.atan2(abs(ty), abs(tx))))
    assert abs(on_curve - 1) < 1e-12
    steep_cusp, shallow_cusp = 2 * d / mp.sqrt(1 + d), 2 * d / mp.sqrt(1 - d)
    assert mp.diff(lambda t: steep_cusp * mp.cos(t) - width(t), 0, 4) < -1e-3
    assert mp.diff(lambda t: shallow_cusp * mp.sin(t) - width(t), -mp.pi / 2, 4) > 1e-3

# --- sloped bifurcating cones need asymmetry above 1/3, and more off the shallow axis


def is_sloped_bifurcating(asym, tilt, heading):
    energy = lower_profile(*standard_cone(asym, tilt, heading))
    return energy.max() > 0 and minima_mask(energy).sum() == 2


assert is_sloped_bifurcating(0.36, 0.85, np.pi / 2)
assert not any(is_sloped_bifurcating(0.30, tilt, heading)
               for tilt in np.linspace(0.05, 1.6, 20)
               for heading in np.linspace(0.01, np.pi / 2 - 0.01, 16))


# --- stationary rays and true steepest-descent paths
def lower_gradient(x, s, g, h):
    """Gradient of the lower state from its eigenvector."""
    u = x / np.linalg.norm(x)
    v = np.linalg.eigh(np.array([[g @ u, h @ u], [h @ u, -(g @ u)]]))[1][:, 0]
    return s + g * (v[0]**2 - v[1]**2) + 2 * h * v[0] * v[1]


def stationary_rays(s, g, h):
    """Angles of minima and maxima of the lower profile."""
    def slope(t):
        u = np.array([np.cos(t), np.sin(t)])
        return lower_gradient(u, s, g, h) @ np.array([-u[1], u[0]])
    grid = np.linspace(0, TWO_PI, 1801) + 0.00123
    values = np.array([slope(t) for t in grid])
    minima, maxima = [], []
    for i in np.nonzero(values[:-1] * values[1:] < 0)[0]:
        root = brentq(slope, grid[i], grid[i + 1], xtol=1e-13)
        (minima if values[i] < 0 else maxima).append(root % TWO_PI)
    return np.array(minima), np.array(maxima)


def descend(angle, s, g, h, duration, rtol=1e-7):
    """Follow steepest descent; the speed factor |x| only rescales time."""
    start = np.array([np.cos(angle), np.sin(angle)])
    path = solve_ivp(lambda t, x: -np.linalg.norm(x) * lower_gradient(x, s, g, h),
                     (0, duration), start, method="DOP853", rtol=rtol, atol=1e-13)
    assert path.success
    return path.y[:, -1]


def angle_gap(a, b):
    return (a - b + np.pi) % TWO_PI - np.pi


def basins(minima, maxima):
    """For each minimum: preceding maximum and width of its basin."""
    result = []
    for m in minima:
        before = min((m - q) % TWO_PI for q in maxima)
        after = min((q - m) % TWO_PI for q in maxima)
        result.append((m - before, before + after))
    return result


def check_descent(s, g, h, minima, maxima, n_starts=24):
    """Each path must turn to the direction of the ray whose basin holds its start."""
    limits = basins(minima, maxima)
    for angle in (np.arange(n_starts) + 0.37) * TWO_PI / n_starts:
        x = descend(angle, s, g, h, 25.0)
        expected = [m for m, (edge, width_) in zip(minima, limits)
                    if (angle - edge) % TWO_PI < width_]
        assert len(expected) == 1
        assert abs(angle_gap(np.arctan2(x[1], x[0]), expected[0])) < 1e-3


def class_name(P, B):
    return ("peaked" if P < 1 else "sloped") + ", " + ("bifurcating" if B < 1 else "single-path")


# --- worked example: gradients in eV/Angstrom
gradient_1, gradient_2 = np.array([1.8, 1.7]), np.array([-2.2, 0.7])
h = np.array([0.6, 1.0])
s, g = (gradient_1 + gradient_2) / 2, (gradient_1 - gradient_2) / 2
G = np.outer(g, g) + np.outer(h, h)
pitch, asym, tilt, heading = cone_parameters(s, g, h)
P, B = p_value(asym, tilt, heading), b_value(asym, tilt, heading)
assert abs(P - s @ np.linalg.solve(G, s)) < 1e-10

# mixing the two degenerate states leaves the parameters unchanged
c, q = np.cos(0.7), np.sin(0.7)
U = np.array([[c, -q], [q, c]])
mixed = [U.T @ np.array([[g[k], h[k]], [h[k], -g[k]]]) @ U for k in range(2)]
g_mixed = np.array([m[0, 0] for m in mixed])
h_mixed = np.array([m[0, 1] for m in mixed])
assert np.linalg.norm(g_mixed - g) > 0.1
assert np.allclose(cone_parameters(s, g_mixed, h_mixed), (pitch, asym, tilt, heading))

# lower-state gradients, measured from s, lie on the ellipse of G
for t in (0.3, 1.9, 4.0):
    n = lower_gradient(np.array([np.cos(t), np.sin(t)]), s, g, h) - s
    assert abs(n @ np.linalg.solve(G, n) - 1) < 1e-10

minima, maxima = stationary_rays(s, g, h)
assert len(minima) == len(maxima) == (2 if B < 1 else 1)
check_descent(s, g, h, minima, maxima)

eigenvalues, axes = np.linalg.eigh(G)
print("gradient of state 1 (eV/A):", gradient_1)
print("gradient of state 2 (eV/A):", gradient_2)
print("mean gradient s (eV/A):", s)
print("half difference g (eV/A):", g)
print("coupling gradient h (eV/A):", h)
print("G11, G12, G22 (eV^2/A^2): %.4f %.4f %.4f" % (G[0, 0], G[0, 1], G[1, 1]))
print("eigenvalues of G (eV^2/A^2): %.4f %.4f" % (eigenvalues[1], eigenvalues[0]))
print("steep axis angle (deg): %.2f" % (np.degrees(np.arctan2(axes[1, 1], axes[0, 1])) % 180))
print("pitch (eV/A): %.4f" % pitch)
print("asymmetry: %.4f" % asym)
print("relative tilt: %.4f" % tilt)
print("heading from steep axis (deg): %.2f" % np.degrees(heading))
print("P: %.4f   B: %.4f" % (P, B))
print("class:", class_name(P, B))
print("uphill arc of lower cone (deg): %.2f" % np.degrees(uphill_arc(asym, tilt, heading)))
for m, (edge, share) in zip(minima, basins(minima, maxima)):
    u = np.array([np.cos(m), np.sin(m)])
    energy_slope = lower_profile(s, g, h, np.array([m]))[0]
    decay = 1 - np.linalg.det(G) / ((u @ G @ u)**1.5 * abs(energy_slope))
    offset = 1e-4
    x = descend(m + offset, s, g, h, 2.0, rtol=1e-11)
    final_offset = angle_gap(np.arctan2(x[1], x[0]), m)
    measured = -np.log(final_offset / offset) / np.log(np.linalg.norm(x))
    assert abs(measured - decay) < 2e-3
    print("stable ray (deg): %.2f  slope (eV/A): %.4f" % (np.degrees(m), energy_slope))
    print("  basin (deg): %.2f  decay exponent: %.4f  from path: %.4f"
          % (np.degrees(share), decay, measured))
for m in maxima:
    print("ridge ray (deg): %.2f  slope (eV/A): %.4f"
          % (np.degrees(m), lower_profile(s, g, h, np.array([m]))[0]))


# --- mass weighting of the first coordinate: gradients divide by sqrt(ratio)
def weighted(ratio):
    scale = np.array([1 / np.sqrt(ratio), 1.0])
    return s * scale, g * scale, h * scale


mass_ratio = 4.0
heavy = weighted(mass_ratio)
heavy_parameters = cone_parameters(*heavy)[1:]
P_heavy, B_heavy = p_value(*heavy_parameters), b_value(*heavy_parameters)
assert abs(P_heavy - P) < 1e-10
heavy_minima, heavy_maxima = stationary_rays(*heavy)
assert len(heavy_minima) == (2 if B_heavy < 1 else 1)
check_descent(*heavy, heavy_minima, heavy_maxima, n_starts=12)
critical_ratio = brentq(lambda r: b_value(*cone_parameters(*weighted(r))[1:]) - 1, 1, 4)
assert minima_mask(lower_profile(*weighted(0.98 * critical_ratio))).sum() == 2
assert minima_mask(lower_profile(*weighted(1.02 * critical_ratio))).sum() == 1
print("mass ratio: %.1f" % mass_ratio)
print("  asymmetry, tilt: %.4f %.4f  heading (deg): %.2f"
      % (heavy_parameters[0], heavy_parameters[1], np.degrees(heavy_parameters[2])))
print("  P: %.4f   B: %.4f   class: %s" % (P_heavy, B_heavy, class_name(P_heavy, B_heavy)))
print("  stable rays in weighted plane (deg):", np.round(np.degrees(heavy_minima), 2))
print("mass ratio where B = 1: %.4f" % critical_ratio)

# coordinates that make G isotropic leave a single path
whiten = axes @ np.diag(eigenvalues**-0.5) @ axes.T
isotropic = [whiten @ v for v in (s, g, h)]
assert cone_parameters(*isotropic)[1] < 1e-10
isotropic_count = minima_mask(lower_profile(*isotropic)).sum()
assert isotropic_count == 1
print("stable rays in isotropic coordinates:", isotropic_count)

# --- one prototype of each class at a common asymmetry
print("prototypes at asymmetry 0.6: tilt, heading (deg), P, B, rays, uphill arc (deg)")
seen = set()
for tilt_p, degrees in [(0.5, 45), (1.1, 0), (1.0, 90), (2.0, 45)]:
    pars = (0.6, tilt_p, np.radians(degrees))
    P_p, B_p = p_value(*pars), b_value(*pars)
    energy = lower_profile(*standard_cone(*pars))
    count = minima_mask(energy).sum()
    assert count == (2 if B_p < 1 else 1) and (energy.max() < 0) == (P_p < 1)
    seen.add(class_name(P_p, B_p))
    print("  %.1f %3d  %.4f %.4f  %d  %.2f  %s" % (
        tilt_p, degrees, P_p, B_p, count, np.degrees(uphill_arc(*pars)), class_name(P_p, B_p)))
assert len(seen) == 4
print("random cones tested:", sum(class_counts.values()))
for (peaked, bifurcating), number in class_counts.items():
    print("  %s, %s: %d" % ("peaked" if peaked else "sloped",
                            "bifurcating" if bifurcating else "single-path", number))
print("all tests passed")
```

Running it gives:

```
gradient of state 1 (eV/A): [1.8 1.7]
gradient of state 2 (eV/A): [-2.2  0.7]
mean gradient s (eV/A): [-0.2  1.2]
half difference g (eV/A): [2.  0.5]
coupling gradient h (eV/A): [0.6 1. ]
G11, G12, G22 (eV^2/A^2): 4.3600 1.6000 1.2500
eigenvalues of G (eV^2/A^2): 5.0361 0.5739
steep axis angle (deg): 22.91
pitch (eV/A): 1.6748
asymmetry: 0.7954
relative tilt: 0.7264
heading from steep axis (deg): 76.55
P: 2.4555   B: 0.6155
class: sloped, bifurcating
uphill arc of lower cone (deg): 44.80
stable ray (deg): 230.75  slope (eV/A): -2.8184
  basin (deg): 185.81  decay exponent: 0.8748  from path: 0.8748
stable ray (deg): 347.26  slope (eV/A): -2.3360
  basin (deg): 174.19  decay exponent: 0.8127  from path: 0.8127
ridge ray (deg): 110.61  slope (eV/A): 0.4313
ridge ray (deg): 296.42  slope (eV/A): -1.9322
mass ratio: 4.0
  asymmetry, tilt: 0.6872 1.1132  heading (deg): 46.91
  P: 2.4555   B: 1.2808   class: sloped, single-path
  stable rays in weighted plane (deg): [252.17]
mass ratio where B = 1: 2.0520
stable rays in isotropic coordinates: 1
prototypes at asymmetry 0.6: tilt, heading (deg), P, B, rays, uphill arc (deg)
  0.5  45  0.3906 0.8441  2  0.00  peaked, bifurcating
  1.1   0  0.7563 1.1037  1  0.00  peaked, single-path
  1.0  90  2.5000 0.6525  2  62.96  sloped, bifurcating
  2.0  45  6.2500 2.1270  1  118.61  sloped, single-path
random cones tested: 492
  peaked, bifurcating: 219
  peaked, single-path: 42
  sloped, bifurcating: 117
  sloped, single-path: 114
all tests passed
```
